# Classical ballistic heat conductance of a one-dimensional harmonic superlattice: test program

```python
# Result under test: an infinite harmonic chain with a periodic cell of masses and
# nearest-neighbour springs, one displacement per atom, has the classical ballistic
# heat conductance  G = k_B/(2 pi) * (sum of angular-frequency widths of its bands).
# Symbols: mass in u, spring in u/ps^2, omega in rad/ps, f = omega/(2 pi) in THz,
# theta = Bloch phase per cell, u = displacement, F = tension of a spring.
# In the time-dependent tests k_B*T of the hot half is the unit of energy.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

TWO_PI = 2 * np.pi
rng = np.random.default_rng(7)


def bloch_modes(mass, spring, theta, onsite=0.0):
    """Frequencies and displacement vectors; spring j joins atoms j and j+1."""
    n = len(mass)
    stiff = np.zeros((n, n), complex)
    for j in range(n):
        nxt = (j + 1) % n
        phase = np.exp(1j * theta) if j == n - 1 else 1.0
        stiff[j, j] += spring[j]
        stiff[nxt, nxt] += spring[j]
        stiff[j, nxt] -= spring[j] * phase
        stiff[nxt, j] -= spring[j] * np.conj(phase)
    stiff += onsite * np.eye(n)
    root = np.sqrt(mass)
    square, vec = np.linalg.eigh(stiff / np.outer(root, root))
    return np.sqrt(np.clip(square, 0, None)), vec / root[:, None]


def band_edges(mass, spring, onsite=0.0):
    """Lower and upper edge of each band, in THz."""
    a = bloch_modes(mass, spring, 0.0, onsite)[0] / TWO_PI
    b = bloch_modes(mass, spring, np.pi, onsite)[0] / TWO_PI
    return np.minimum(a, b), np.maximum(a, b)


def total_width(mass, spring, onsite=0.0):
    low, high = band_edges(mass, spring, onsite)
    return float(np.sum(high - low))


def propagate(mass, spring, omega, u, F, onsite=0.0):
    """Carry (displacement, tension) across the listed atoms and springs."""
    for m, k in zip(mass, spring):
        F = F - (m * omega**2 - onsite) * u
        u = u + F / k
    return u, F


def cell_matrix(mass, spring, omega, onsite=0.0):
    one, zero = np.ones_like(omega), np.zeros_like(omega)
    A, C = propagate(mass, spring, omega, one, zero, onsite)
    B, D = propagate(mass, spring, omega, zero, one, onsite)
    return A, B, C, D


def transmission(section, lead, k, omega):
    """Energy transmission of a section between two equal periodic leads."""
    A, B, C, D = cell_matrix(lead, [k] * len(lead), omega)
    half_trace = (A + D) / 2
    allowed = (np.abs(half_trace) < 1) & (B != 0)
    w, A, B, D = omega[allowed], A[allowed], B[allowed], D[allowed]
    half_trace = half_trace[allowed]
    sine = np.sign(B) * np.sqrt(1 - half_trace**2)
    norm = np.sqrt(B * sine)
    u_in, F_in = B / norm + 0j, (half_trace + 1j * sine - A) / norm
    u, F = propagate(section, [k] * len(section), w, u_in, F_in)
    alpha = (np.conj(u_in) * F - np.conj(F_in) * u) / 2j
    result = np.zeros_like(omega)
    result[allowed] = 1 / np.abs(alpha)**2
    return result


def released_current(mass, bonds, cut, times):
    """Left half in its Gibbs state (k_B T = 1) while attached to a right half held
    at rest; the right half is released at t=0. Returns the exact mean energy current
    through the cut, averaged over a smooth time window, and the mean energy that
    the springs across the cut hold at the start."""
    size, root = len(mass), np.sqrt(mass)

    def stiffness(n, chosen):
        S = np.zeros((n, n))
        for i, j, k in chosen:          # i = -1 or j >= n is a fixed point
            if i >= 0:
                S[i, i] += k
            if j < n:
                S[j, j] += k
            if i >= 0 and j < n:
                S[i, j] -= k
                S[j, i] -= k
        return S

    square, V = np.linalg.eigh(stiffness(size, bonds) / np.outer(root, root))
    w = np.sqrt(square)
    # springs across the cut belong to the left half, their far ends being at rest
    left = stiffness(cut, [b for b in bonds if b[0] < cut])
    covariance = np.linalg.inv(left / np.outer(root[:cut], root[:cut]))
    crossing = [b for b in bonds if b[0] < cut <= b[1] and b[0] >= 0 and b[1] < size]
    start_energy = sum(k / 2 * covariance[i, i] / mass[i] for i, j, k in crossing)
    sites = sorted({s for b in crossing for s in b[:2]})
    cosine, sine = np.cos(np.outer(times, w)), np.sin(np.outer(times, w))
    VL = V[:cut].T
    Cr = {s: (cosine * V[s]) @ VL for s in sites}
    Sr = {s: (sine * (V[s] / w)) @ VL for s in sites}
    Pr = {s: -(sine * (V[s] * w)) @ VL for s in sites}
    CrCov = {s: Cr[s] @ covariance for s in sites}

    def mean_uv(i, j):                   # <u_i * velocity_j>
        both = np.sum(CrCov[i] * Pr[j] + Sr[i] * Cr[j], axis=1)
        return both / (root[i] * root[j])

    current = np.zeros(len(times))
    for i, j, k in crossing:
        current -= k / 2 * (mean_uv(j, i) + mean_uv(j, j)
                            - mean_uv(i, i) - mean_uv(i, j))
    window = np.sin(np.pi * (times - times[0]) / (times[-1] - times[0]))**2
    return float(np.sum(window * current) / np.sum(window)), float(start_energy)


def released_superlattice(mass, spring, size):
    n = len(mass)
    masses = np.tile(mass, size // n)
    bonds = [(j, j + 1, spring[j % n]) for j in range(-1, size)]
    sound = n / np.sqrt(np.sum(mass) * np.sum(1 / np.asarray(spring)))
    times = np.linspace(0.3, 0.93, 300) * size / sound   # before echoes return
    return released_current(masses, bonds, size // 2, times)


# ---------------- example: rough silicon/germanium-like values ----------------
m_si, m_ge = 28.0, 73.0
k_newton = 100.0
spacing_nm, area_nm2, temperature = 0.14, 0.15, 300.0
k = k_newton / const.atomic_mass * 1e-24
mass = np.array([m_si] * 4 + [m_ge] * 4)
spring = np.full(8, k)
low, high = band_edges(mass, spring)
width = float(np.sum(high - low))
G = const.k * width * 1e12
print(f"masses: {m_si:.0f} and {m_ge:.0f} u; stiffness {k_newton:.0f} N/m")
print(f"plane spacing {spacing_nm} nm; area per chain {area_nm2} nm^2")
period_nm = 8 * spacing_nm
print(f"period: {period_nm:.2f} nm")
for j in range(8):
    print(f"band {j+1}: {low[j]:.4f} to {high[j]:.4f} THz, width {high[j]-low[j]:.4f} THz")
print(f"sum of band widths: {width:.4f} THz")
print(f"sum of gap widths below the top edge: {high[-1]-width:.4f} THz")
print(f"classical conductance per chain: {G*1e12:.2f} pW/K")
print(f"classical conductance per area: {G/(area_nm2*1e-18)/1e6:.1f} MW/(m^2 K)")

# Allowed frequencies found from the trace of the cell matrix, with and without onsite force
for onsite in (0.0, 0.7 * k):
    top = 1.02 * band_edges(mass, spring, onsite)[1][-1]
    f = (np.arange(200000) + 0.5) * top / 200000
    A, B, C, D = cell_matrix(mass, spring, TWO_PI * f, onsite)
    measured = np.mean(np.abs(A + D) <= 2) * top
    assert abs(measured - total_width(mass, spring, onsite)) < 16 * top / 200000
    if onsite == 0.0:
        print(f"sum of widths from the trace condition: {measured:.4f} THz")

# Branches are monotonic and do not overlap, for random cells
for _ in range(100):
    n = int(rng.integers(2, 6))
    mm, kk = rng.uniform(0.5, 3, n), rng.uniform(0.5, 3, n)
    curves = np.array([bloch_modes(mm, kk, t)[0] for t in np.linspace(0, np.pi, 13)])
    assert np.all(np.diff(curves, axis=0) * (-1.0)**np.arange(n) > -1e-6)
    assert np.all(curves.max(axis=0)[:-1] <= curves.min(axis=0)[1:] + 1e-6)

# Energy flux divided by energy per cell equals the slope of the branch
theta, step = 1.1, 1e-4
omega, vec = bloch_modes(mass, spring, theta)
slope = (bloch_modes(mass, spring, theta + step)[0]
         - bloch_modes(mass, spring, theta - step)[0]) / (2 * step)
u_next = np.exp(1j * theta) * vec[0]
tension = k * (u_next - vec[-1])
flux = omega / 2 * np.imag(tension * np.conj(u_next))
energy = omega**2 / 2 * np.sum(mass[:, None] * np.abs(vec)**2, axis=0)
assert np.allclose(flux / energy, slope, rtol=1e-5, atol=1e-5)
print(f"Bloch phase of the velocity check: {theta} rad")
for j in (0, 1):
    print(f"band {j+1}: flux/energy {flux[j]/energy[j]*period_nm:.4f},"
          f" slope {slope[j]*period_nm:.4f} nm/ps")

# Closed forms: uniform chain and two-atom cell
pure_si = total_width(np.array([m_si]), [k])
pure_ge = total_width(np.array([m_ge]), [k])
assert abs(pure_si - np.sqrt(k / m_si) / np.pi) < 1e-5
pair = (np.sqrt(2*k/m_ge) + np.sqrt(2*k*(1/m_si + 1/m_ge)) - np.sqrt(2*k/m_si)) / TWO_PI
assert abs(pair - total_width(np.array([m_si, m_ge]), [k, k])) < 1e-5
print(f"uniform chain of light atoms: {pure_si:.4f} THz, {const.k*pure_si*1e24:.2f} pW/K")
print(f"uniform chain of heavy atoms: {pure_ge:.4f} THz, {const.k*pure_ge*1e24:.2f} pW/K")
for n in (1, 2, 4, 8):
    value = total_width(np.array([m_si]*n + [m_ge]*n), np.full(2*n, k))
    print(f"{n}+{n} planes: sum of widths {value:.4f} THz, G {const.k*value*1e24:.2f} pW/K")

# Main test: current from a hot half into a released cold half, from the equations of motion
current, start_energy = released_superlattice(mass, spring, 1600)
print(f"junction spring energy at release, example: {start_energy:.4f} k_B T")
print(f"current/(k_B T) after release, example: {current:.4f} THz")
assert abs(start_energy - 0.5) < 0.01
assert abs(current / width - 1) < 0.01
odd_mass, odd_spring = np.array([1.0, 2.3, 1.6]), np.array([1.0, 0.6, 1.7])
odd_width = total_width(odd_mass, odd_spring)
odd_current = released_superlattice(odd_mass, odd_spring, 1200)[0]
print(f"irregular 3-atom cell (model units): current {odd_current:.4f}, widths {odd_width:.4f}")
assert abs(odd_current / odd_width - 1) < 0.01

# Second neighbours as stiff as first ones: width rule fails, total variation holds
size = 800
bonds = [(j, j + 1, 1.0) for j in range(-1, size)] + [(j, j + 2, 1.0) for j in range(size - 2)]
times = np.linspace(0.3, 0.93, 300) * size / np.sqrt(5.0)
far_current = released_current(np.ones(size), bonds, size // 2, times)[0]
q = np.linspace(0, np.pi, 20001)
branch = np.sqrt(2 * (1 - np.cos(q)) + 2 * (1 - np.cos(2 * q))) / TWO_PI
variation, plain = np.sum(np.abs(np.diff(branch))), np.ptp(branch)
print(f"second neighbours (model units): current {far_current:.4f},"
      f" variation {variation:.4f}, width {plain:.4f}")
assert abs(far_current / variation - 1) < 0.01 and far_current > 1.1 * plain


# ---------------- effects left out, sized for the example ----------------
def quantum_width(T):
    scale = const.h * 1e12 / (const.k * T)

    def weight(f):
        x = scale * f / 2
        return 1.0 if x < 1e-8 else (x / np.sinh(x))**2
    return sum(quad(weight, a, b)[0] for a, b in zip(low, high))


def corrected_width(T):
    return width - (const.h*1e12/(const.k*T))**2 * np.sum(high**3 - low**3) / 36


assert abs(quantum_width(1500.0) - corrected_width(1500.0)) < 3e-4 * width
print(f"h f_top/(k_B T) at {temperature:.0f} K: {const.h*high[-1]*1e12/(const.k*temperature):.3f}")
print(f"quantum/classical conductance at 300 K: {quantum_width(temperature)/width:.4f}")
print(f"same, leading correction only: {corrected_width(temperature)/width:.4f}")

soft = spring.copy()
soft[4:7] *= 0.9
print(f"heavy-heavy springs softer by 10 %: G ratio {total_width(mass, soft)/width:.4f}")


def lateral_width(mesh, k_side):
    angle = (np.arange(mesh) + 0.5) * np.pi / mesh
    return np.mean([total_width(mass, spring, k_side * (4 - 2*np.cos(a) - 2*np.cos(b)))
                    for a in angle for b in angle])


coarse, fine = lateral_width(12, k / 2), lateral_width(18, k / 2)
assert abs(coarse / fine - 1) < 0.01
print(f"lateral springs of {k_newton/2:.0f} N/m: G ratio {fine/width:.4f}"
      f" (mesh shift {abs(coarse-fine)/width:.4f})")

# Finite stack between uniform leads; wave matching checked by a Green function
periods = 10
stack = np.tile(mass, periods)
for f_test in (1.3, 3.1, 4.7, 6.2):
    w = TWO_PI * f_test
    cosq = 1 - m_si * w**2 / (2 * k)
    sinq = np.sqrt(1 - cosq**2)
    N = len(stack)
    system = (np.diag(2*k - stack*w**2) - k*np.eye(N, k=1) - k*np.eye(N, k=-1)).astype(complex)
    system[0, 0] -= k * (cosq + 1j * sinq)
    system[-1, -1] -= k * (cosq + 1j * sinq)
    green = np.linalg.inv(system)[0, -1]
    direct = (2 * k * sinq * abs(green))**2
    matched = transmission(stack, np.array([m_si]), k, np.array([w]))[0]
    assert abs(direct - matched) < 1e-6


def lead_width(points):
    f = (np.arange(points) + 0.5) * pure_si / points
    return np.mean(transmission(stack, np.array([m_si]), k, TWO_PI * f)) * pure_si


contact = lead_width(40000)
assert abs(lead_width(20000) / contact - 1) < 0.005 and contact < width
length_nm = periods * period_nm
print(f"stack of {periods} periods: thickness {length_nm:.1f} nm")
print(f"stack between light-atom leads: G ratio {contact/width:.4f}")

# Atoms facing each other across an interface exchanged at random
swap_probability, samples = 0.25, 40
f = (np.arange(6000) + 0.5) * high[-1] / 6000
ratios = []
for _ in range(samples):
    mixed = stack.copy()
    for edge in range(4, len(stack), 4):
        if rng.random() < swap_probability:
            mixed[edge - 1], mixed[edge] = mixed[edge], mixed[edge - 1]
    ratios.append(np.mean(transmission(mixed, mass, k, TWO_PI * f)) * high[-1] / width)
error = np.std(ratios, ddof=1) / np.sqrt(samples)
print(f"interface exchange probability {swap_probability}: G ratio {np.mean(ratios):.3f}"
      f" +- {error:.3f} (standard error)")

# Incoherent backscattering: many thin slabs added with all multiple reflections
back_nm = 100.0
reflect = length_nm / 2**14 / back_nm
passed = 1 - reflect
for _ in range(14):
    loop = 1 - reflect**2
    passed, reflect = passed**2 / loop, reflect + passed**2 * reflect / loop
formula = 1 / (1 + length_nm / back_nm)
assert abs(passed - formula) < 1e-4
print(f"backscattering length {back_nm:.0f} nm (rough): G ratio {formula:.4f}")
print("no test failed")
```

It prints:

```
masses: 28 and 73 u; stiffness 100 N/m
plane spacing 0.14 nm; area per chain 0.15 nm^2
period: 1.12 nm
band 1: 0.0000 to 1.8802 THz, width 1.8802 THz
band 2: 2.5115 to 4.0692 THz, width 1.5577 THz
band 3: 4.5657 to 6.0668 THz, width 1.5011 THz
band 4: 6.3054 to 7.3931 THz, width 1.0877 THz
band 5: 8.1458 to 8.6062 THz, width 0.4604 THz
band 6: 9.6210 to 9.7328 THz, width 0.1118 THz
band 7: 12.2729 to 12.2776 THz, width 0.0047 THz
band 8: 14.1149 to 14.1153 THz, width 0.0004 THz
sum of band widths: 6.6040 THz
sum of gap widths below the top edge: 7.5113 THz
classical conductance per chain: 91.18 pW/K
classical conductance per area: 607.9 MW/(m^2 K)
sum of widths from the trace condition: 6.6039 THz
Bloch phase of the velocity check: 1.1 rad
band 1: flux/energy 4.7739, slope 4.7739 nm/ps
band 2: flux/energy -4.2410, slope -4.2410 nm/ps
uniform chain of light atoms: 14.7620 THz, 203.81 pW/K
uniform chain of heavy atoms: 9.1425 THz, 126.23 pW/K
1+1 planes: sum of widths 8.3045 THz, G 114.66 pW/K
2+2 planes: sum of widths 6.9718 THz, G 96.26 pW/K
4+4 planes: sum of widths 6.6040 THz, G 91.18 pW/K
8+8 planes: sum of widths 6.6389 THz, G 91.66 pW/K
junction spring energy at release, example: 0.4994 k_B T
current/(k_B T) after release, example: 6.5908 THz
irregular 3-atom cell (model units): current 0.1610, widths 0.1613
second neighbours (model units): current 0.4761, variation 0.4775, width 0.3979
h f_top/(k_B T) at 300 K: 2.258
quantum/classical conductance at 300 K: 0.9522
same, leading correction only: 0.9494
heavy-heavy springs softer by 10 %: G ratio 0.9936
lateral springs of 50 N/m: G ratio 0.1240 (mesh shift 0.0000)
stack of 10 periods: thickness 11.2 nm
stack between light-atom leads: G ratio 0.8319
interface exchange probability 0.25: G ratio 0.508 +- 0.008 (standard error)
backscattering length 100 nm (rough): G ratio 0.8993
no test failed
```
